# Bohr energy straggling of fast helium in a silicon film: verification in Python

```python
# RESULT UNDER TEST: the Bohr standard deviation of the electronic energy loss,
#   Omega = sqrt(4 pi Z1^2 e^4 Z2 n t), is about 2.7 keV for He in 100 nm of Si.
# Z1, Z2: nuclear charges of ion and target; n: atoms per volume; t: thickness;
# e^2 means (elementary charge)^2/(4 pi epsilon_0). The electrons are taken as
# free and at rest. T is the energy given to one electron, b the impact parameter.
# The electron-gas factors use a local gas with Lindhard response (atomic units).
# They leave out the grouping of electrons in atoms, which raises the variance
# and can outweigh the reduction by the gas factor at 2 and 5 MeV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from pyscf import gto, scf, dft

pc = const.physical_constants
HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e9                       # nm
E2 = HARTREE * BOHR                                    # eV nm
M_ION = pc["alpha particle-electron mass ratio"][0]     # electron masses
M_SI = 28.0855 * const.atomic_mass / const.m_e          # electron masses
LATTICE = pc["lattice parameter of silicon"][0] * 1e9   # nm
Z1, Z2 = 2, 14
thickness = 100.0                                      # nm
energy = 5.0e6                                         # eV
density = 8 / LATTICE**3                               # atoms per nm^3


def ion_speed(energy_ev):
    """Nonrelativistic ion speed in atomic units."""
    return np.sqrt(2 * energy_ev / HARTREE / M_ION)


speed = ion_speed(energy)
variance = 4 * np.pi * Z1**2 * E2**2 * Z2 * density * thickness
omega_bohr = np.sqrt(variance)                         # eV
t_max = 2 * speed**2 * HARTREE                         # eV
b_zero = Z1 / speed**2                                 # bohr
xi = (2 * np.pi * Z1**2 * E2**2 * Z2 * density * thickness
      / (speed**2 * HARTREE))                          # eV
assert abs(omega_bohr / 1000 - 2.7) < 0.05


# ---- Single collisions from Newton's equation in the frame of the ion
def orbit_transfer(impact, start=200.0):
    def motion(time, state):
        x, y, vx, vy = state
        r3 = (x * x + y * y)**1.5
        return [vx, vy, -Z1 * x / r3, -Z1 * y / r3]
    path = solve_ivp(motion, (0, 2 * start / speed),
                     [-start, impact, speed, 0.0], method="DOP853",
                     rtol=1e-10, atol=1e-12)
    assert path.success
    vx, vy = path.y[2:, -1]
    return 0.5 * ((vx - speed)**2 + vy**2)


nodes, weights = np.polynomial.legendre.leggauss(8)
fraction = (nodes + 1) / 2                # maps all impact parameters to (0, 1)
impacts = b_zero * np.sqrt((1 - fraction) / fraction)
orbit_t = np.array([orbit_transfer(b) for b in impacts])
formula_t = 2 * Z1**2 / (speed**2 * (impacts**2 + b_zero**2))
orbit_error = np.max(np.abs(orbit_t / formula_t - 1))
assert orbit_error < 5e-3                 # orbits start at a finite distance
orbit_moment = np.sum(weights / 2 * orbit_t**2 * np.pi * b_zero**2 / fraction**2)
moment_ratio = orbit_moment / (4 * np.pi * Z1**2)
assert abs(moment_ratio - 1) < 5e-3

# ---- Sum of independent collisions, sampled at random
rng = np.random.default_rng(7)
ions = 30000
t_min = t_max / 150                       # softer collisions add under 1 % variance
counts = rng.poisson(xi * (1 / t_min - 1 / t_max), ions)
draws = rng.random(counts.sum())
transfers = 1 / (1 / t_min - draws * (1 / t_min - 1 / t_max))
losses = np.bincount(np.repeat(np.arange(ions), counts),
                     weights=transfers, minlength=ions)
sample_sd = losses.std()
centred = losses - losses.mean()
sample_skew = np.mean(centred**3) / sample_sd**3
skewness = t_max / (2 * omega_bohr)
inside = np.mean(np.abs(centred) < omega_bohr)
assert abs(sample_sd / omega_bohr - 1) < 0.025         # sampling plus cutoff
assert abs(sample_skew - skewness) < 0.08              # sampling error

# ---- Electron-gas response, integrated along a half circle above the real axis
x_angle, w_angle = np.polynomial.legendre.leggauss(120)
angle = (x_angle + 1) * np.pi / 2
w_angle = w_angle * np.pi / 2


def loss_moment(q, k_fermi, cutoff, power):
    """Integral of w^power Im(-1/epsilon) over w from 0 to cutoff."""
    q = np.atleast_1d(q)[:, None]
    half = np.atleast_1d(cutoff)[:, None] / 2
    w = half * (1 - np.exp(-1j * angle))
    dw = half * 1j * np.exp(-1j * angle) * w_angle
    z = q / (2 * k_fermi)
    u = w / (q * k_fermi)
    bracket = 0.5
    for a in (z - u, z + u):
        bracket = bracket + (1 - a * a) * np.log((a + 1) / (a - 1)) / (8 * z)
    epsilon = 1 + bracket / (np.pi * k_fermi * z * z)
    return -np.sum(w**power * (1 / epsilon - 1) * dw, axis=1).imag


x_q, w_q = np.polynomial.legendre.leggauss(100)


def gas_factor(k_fermi, v, power):
    """power 2: variance over Bohr variance; power 1: loss per length / (4 pi Z1^2 electron density)."""
    plasma = np.sqrt(4 * k_fermi**3 / (3 * np.pi))
    low = min(0.05 * plasma / v, 0.05 * k_fermi)
    edges = [low, 2 * (v + k_fermi)]
    if v > 1.5 * k_fermi:
        edges = [low, plasma / v, 2 * (v - k_fermi), 2 * (v + k_fermi)]
    total = 0.0
    for left, right in zip(np.log(edges[:-1]), np.log(edges[1:])):
        q = np.exp(left + (right - left) * (x_q + 1) / 2)
        total += np.sum(w_q * loss_moment(q, k_fermi, q * v, power)) \
            * (right - left) / 2
    return 2 * total / (np.pi * v**2 * plasma**2)


plasma_one = np.sqrt(4 / (3 * np.pi))     # plasma frequency for unit Fermi momentum
sum_rule = loss_moment(0.3, 1.0, 10.0, 1)[0] / (np.pi * plasma_one**2 / 2)
assert abs(sum_rule - 1) < 2e-3
assert abs(gas_factor(1.0, 20.0, 2) - 1) < 0.02
stopping_log = gas_factor(1.0, 20.0, 1) * 20.0**2
assert abs(stopping_log / np.log(2 * 20.0**2 / plasma_one) - 1) < 0.015

# ---- Electron density of a silicon atom
atom = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
field = scf.UHF(atom).run()
assert field.converged
grid = dft.gen_grid.Grids(atom)
grid.level = 3
grid.build()
matrix = np.asarray(field.make_rdm1()).sum(axis=0)
orbitals = dft.numint.eval_ao(atom, grid.coords)
rho = np.maximum(dft.numint.eval_rho(atom, orbitals, matrix), 1e-30)
electron_weight = grid.weights * rho
assert abs(electron_weight.sum() - Z2) < 1e-2
local_k = (3 * np.pi**2 * rho)**(1 / 3)
table_k = np.geomspace(0.1, 40, 36)
k_binding = -field.mo_energy[0][0] * HARTREE
l_binding = -field.mo_energy[0][1] * HARTREE


def atom_factor(v, power):
    table = [gas_factor(k, v, power) for k in table_k]
    local = np.interp(np.log(local_k), np.log(table_k), table)
    return np.sum(electron_weight * local) / electron_weight.sum()


formal_limit = atom_factor(100.0, 2)      # formal nonrelativistic high-speed limit
assert abs(formal_limit - 1) < 0.05
scan = {mev: atom_factor(ion_speed(mev * 1e6), 2) for mev in (2, 5, 10, 50)}
mean_loss = (4 * np.pi * Z1**2 * Z2 * density * BOHR**3 * thickness / BOHR
             * atom_factor(speed, 1) * HARTREE)         # eV

# ---- Nuclear recoil: Rutherford scattering in the centre-of-mass frame
nuclear_max = 4 * M_ION * M_SI / (M_ION + M_SI)**2 * energy
nuclear_scale = xi * Z2 / M_SI            # eV; mean count above T is scale/T for T << nuclear_max
energy_cm = energy * M_SI / (M_ION + M_SI)


def recoil_integrand(theta):
    s2 = np.sin(theta / 2)**2
    rutherford = (Z1 * Z2 * E2 / (4 * energy_cm))**2 / s2**2
    return 2 * np.pi * np.sin(theta) * rutherford * (nuclear_max * s2)**2


nuclear_variance = density * thickness * quad(recoil_integrand, 1e-8, np.pi)[0]
assert abs(nuclear_variance / (nuclear_scale * nuclear_max) - 1) < 1e-5
nuclear_chance = nuclear_scale * (1 / omega_bohr - 1 / nuclear_max)
nuclear_core = nuclear_scale * omega_bohr / variance

# ---- Remaining small effects
stripping = 1 - np.exp(-speed / Z1**(2 / 3))            # empirical effective charge / Z1; close collisions feel nearly all of Z1
beta2 = (speed * const.alpha)**2
relativity = (1 - beta2 / 2) / (1 - beta2) - 1
wobble = mean_loss / thickness            # loss spread for 1 nm rms thickness

print(f"Ion energy: {energy/1e6:.1f} MeV")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Silicon lattice parameter: {LATTICE:.4f} nm")
print(f"Silicon atomic density: {density:.2f} nm^-3")
print(f"Electron areal density: {Z2*density*thickness:.0f} nm^-2")
print(f"e^2/(4 pi epsilon_0): {E2:.5f} eV nm")
print(f"Ion speed: {speed:.2f} atomic units")
print(f"Collision length b0: {b_zero*BOHR*1000:.2f} pm")
print(f"Largest transfer to an electron: {t_max/1000:.3f} keV")
print(f"Scale xi: {xi/1000:.3f} keV")
print(f"Bohr variance: {variance/1e6:.3f} keV^2")
print(f"Bohr standard deviation: {omega_bohr/1000:.3f} keV")
print(f"Bohr standard deviation: {omega_bohr/HARTREE:.1f} hartree")
print(f"Gaussian full width: {np.sqrt(8*np.log(2))*omega_bohr/1000:.2f} keV")
print(f"Largest orbit-formula deviation: {100*orbit_error:.3f} %")
print(f"Orbit second moment / formula: {moment_ratio:.5f}")
print(f"Sampled standard deviation: {sample_sd/1000:.3f} keV")
print(f"Skewness, formula: {skewness:.3f}")
print(f"Skewness, sampled: {sample_skew:.3f}")
print(f"Sampled ions within one Omega: {100*inside:.1f} %")
print(f"Hartree-Fock K-shell binding: {k_binding/1000:.3f} keV")
print(f"Hartree-Fock 2s binding: {l_binding/1000:.3f} keV")
print(f"Electron-gas f-sum / exact value: {sum_rule:.5f}")
print(f"Variance ratio at formal speed 100 au: {formal_limit:.3f}")
for mev, ratio in scan.items():
    print(f"{mev} MeV: electron-gas variance / Bohr: {ratio:.3f}")
    print(f"{mev} MeV: deviation with gas factor alone: "
          f"{omega_bohr*np.sqrt(ratio)/1000:.2f} keV")
print(f"Mean loss, electron-gas estimate: {mean_loss/1000:.1f} keV")
print(f"Mean loss / ion energy: {100*mean_loss/energy:.2f} %")
print(f"Variance change if all collisions had the effective charge: {100*(stripping**2-1):.1f} %")
print(f"Relativistic change of variance, first Born: {100*relativity:.2f} %")
print(f"Spread from 1 nm rms thickness: {wobble/1000:.2f} keV")
print(f"Largest nuclear transfer: {nuclear_max/1e6:.2f} MeV")
print(f"Full nuclear variance / Bohr: {100*nuclear_variance/variance:.1f} %")
print(f"Mean count of nuclear transfers > Omega: {nuclear_chance:.2e}")
print(f"Nuclear variance below Omega / Bohr: {100*nuclear_core:.3f} %")
print("verified")
```

Output:

```
Ion energy: 5.0 MeV
Film thickness: 100 nm
Silicon lattice parameter: 0.5431 nm
Silicon atomic density: 49.94 nm^-3
Electron areal density: 69916 nm^-2
e^2/(4 pi epsilon_0): 1.43996 eV nm
Ion speed: 7.10 atomic units
Collision length b0: 2.10 pm
Largest transfer to an electron: 2.742 keV
Scale xi: 2.658 keV
Bohr variance: 7.287 keV^2
Bohr standard deviation: 2.699 keV
Bohr standard deviation: 99.2 hartree
Gaussian full width: 6.36 keV
Largest orbit-formula deviation: 0.039 %
Orbit second moment / formula: 1.00040
Sampled standard deviation: 2.694 keV
Skewness, formula: 0.508
Skewness, sampled: 0.542
Sampled ions within one Omega: 68.5 %
Hartree-Fock K-shell binding: 1.873 keV
Hartree-Fock 2s binding: 0.168 keV
Electron-gas f-sum / exact value: 1.00000
Variance ratio at formal speed 100 au: 1.009
2 MeV: electron-gas variance / Bohr: 0.710
2 MeV: deviation with gas factor alone: 2.27 keV
5 MeV: electron-gas variance / Bohr: 0.906
5 MeV: deviation with gas factor alone: 2.57 keV
10 MeV: electron-gas variance / Bohr: 0.994
10 MeV: deviation with gas factor alone: 2.69 keV
50 MeV: electron-gas variance / Bohr: 1.040
50 MeV: deviation with gas factor alone: 2.75 keV
Mean loss, electron-gas estimate: 15.1 keV
Mean loss / ion energy: 0.30 %
Variance change if all collisions had the effective charge: -2.3 %
Relativistic change of variance, first Born: 0.13 %
Spread from 1 nm rms thickness: 0.15 keV
Largest nuclear transfer: 2.18 MeV
Full nuclear variance / Bohr: 21.8 %
Mean count of nuclear transfers > Omega: 2.69e-04
Nuclear variance below Omega / Bohr: 0.027 %
verified
```
